\textbf{Student:} A particle in a box is supposed to keep its quantum number when one wall moves out slowly. But its wave function lives on an interval that changes with time, and ``slowly'' means nothing until we say compared with what. What are the premises?

\textbf{Lecturer:} There are four. First, a nonrelativistic particle of mass $M$ moves in one dimension, with no potential between two walls at $x=0$ and $x=L(t)$. Second, the walls are impenetrable, so that
\begin{equation}\label{eq:schr}
i\hbar\,\partial_t\psi=-\frac{\hbar^2}{2M}\,\partial_x^2\psi,
\qquad \psi(0,t)=\psi(L(t),t)=0 .
\end{equation}
Third, the right wall rests at $L_0$ until $t=0$, moves as $L=L_0+vt$ with a constant speed $v>0$, and stops at $L_1$ at the time $T=(L_1-L_0)/v$. The wave function is continuous in time at the start and at the stop. Fourth, at $t=0$ the particle is in the $n$th level of the box of width $L_0$. From these premises we shall find the amplitudes of the other levels, the meaning of ``slowly'', and the work done on the wall.

\textbf{Student:} Is probability even conserved when the boundary moves?

\textbf{Lecturer:} Differentiate $\int_0^L|\psi|^2dx$ with respect to time. The moving upper limit gives $v|\psi(L,t)|^2$, and the integrand gives the difference of the probability currents at the two walls. Each of these terms contains the value of $\psi$ at a wall, which is zero, so the norm is conserved. It follows that the solution is unique: the difference of two solutions with the same initial value solves \eqref{eq:schr} and keeps the norm zero.

At each width the box has the orthonormal and complete set of eigenfunctions, with their energies,
\begin{equation}\label{eq:basis}
\phi_k(x;L)=\sqrt{\frac{2}{L}}\,\sin\frac{k\pi x}{L},
\qquad E_k(L)=\frac{k^2\pi^2\hbar^2}{2ML^2},
\qquad k=1,2,\dots
\end{equation}
We keep these real functions, with positive slope at $x=0$, as our phase convention. The amplitude of level $m$ is $c_m=\int_0^L\phi_m\psi\,dx$, and initially $c_m=\delta_{mn}$.

\textbf{Student:} To couple the levels I would differentiate the Hamiltonian with respect to $L$. But $L$ appears in the boundary condition, and the differential operator does not contain it. Where is the coupling?

\textbf{Lecturer:} It is in the change of the basis, so we differentiate the eigenfunctions. At fixed $x$,
\begin{equation}\label{eq:dphi}
\partial_L\phi_n=-\frac{\phi_n}{2L}-\sqrt{\frac{2}{L}}\,\frac{n\pi x}{L^2}\cos\frac{n\pi x}{L}.
\end{equation}
Define $\langle m|\partial_L|n\rangle=\int_0^L\phi_m\,\partial_L\phi_n\,dx$. For $m\ne n$ the first term of \eqref{eq:dphi} drops out by orthogonality. With $u=x/L$ the second gives
\begin{equation}
\langle m|\partial_L|n\rangle=-\frac{2n\pi}{L}\int_0^1u\,\sin(m\pi u)\cos(n\pi u)\,du .
\end{equation}
The product of sine and cosine is half the sum of $\sin((m+n)\pi u)$ and $\sin((m-n)\pi u)$. For a nonzero integer $k$, one integration by parts gives $\int_0^1u\sin(k\pi u)\,du=-(-1)^k/(k\pi)$. Since $m+n$ and $m-n$ have the same parity,
\begin{equation}\label{eq:D}
\begin{aligned}
\langle m|\partial_L|n\rangle&=\frac{(-1)^{m+n}\,n}{L}\left(\frac{1}{m+n}+\frac{1}{m-n}\right)=\frac{D_{mn}}{L},\\
D_{mn}&=(-1)^{m+n}\,\frac{2mn}{m^2-n^2}.
\end{aligned}
\end{equation}
The coupling therefore has the magnitude $2mn/(L|m^2-n^2|)$, and $D_{mn}=-D_{nm}$.

\textbf{Student:} That formula is singular for $m=n$, and the diagonal element is the one that would give a Berry phase.

\textbf{Lecturer:} The diagonal element needs its own line. Differentiating $\int_0^L\phi_n^2\,dx=1$ gives $2\langle n|\partial_L|n\rangle+\phi_n(L;L)^2=0$, and $\phi_n$ vanishes at the wall. Hence $D_{nn}=0$, and the Berry connection $i\langle n|\partial_L|n\rangle$ is zero in our convention.

\textbf{Student:} Now you will insert $\psi=\sum_kc_k\phi_k$ into the Schr\"odinger equation and differentiate term by term. I distrust that, because $\partial_L\phi_n$ does not vanish at the moving wall, whereas every $\phi_k$ does.

\textbf{Lecturer:} Then differentiate the integral that defines $c_m$. The moving limit contributes nothing, because the integrand vanishes there. With a dot for the time derivative,
\begin{equation}
\dot c_m=\int_0^L\phi_m\,\partial_t\psi\,dx+v\int_0^L\psi\,\partial_L\phi_m\,dx .
\end{equation}
In the first integral use \eqref{eq:schr} and integrate by parts twice. The boundary terms vanish because both $\phi_m$ and $\psi$ do, which leaves $-iE_mc_m/\hbar$. The second integral is a scalar product of two square-integrable functions, and Parseval's theorem turns it into $\sum_kD_{km}c_k/L$ whatever their boundary values. The antisymmetry of $D$ then gives
\begin{equation}\label{eq:coupled}
\dot c_m=-\frac{i}{\hbar}E_m\,c_m-\frac{v}{L}\sum_kD_{mk}\,c_k .
\end{equation}
The coupling rate is proportional to $v/L$ and the level frequencies are proportional to $\hbar/(ML^2)$. Their ratio defines the dimensionless speed
\begin{equation}\label{eq:eps}
\epsilon(t)=\frac{MvL(t)}{\hbar},\qquad \epsilon_0=\epsilon(0),\qquad \epsilon_1=\epsilon(T).
\end{equation}
Using $dt=dL/v$, we can write the dynamical phases as
\begin{equation}\label{eq:theta}
\theta_k(t)=\frac{1}{\hbar}\int_0^tE_k\,dt'
=\frac{k^2\pi^2}{2}\left(\frac{1}{\epsilon_0}-\frac{1}{\epsilon}\right).
\end{equation}

\textbf{Student:} The coupling is proportional to $v$, but the expansion lasts for a time proportional to $1/v$. Why should the net effect be small?

\textbf{Lecturer:} Because the coupling acts with an oscillating phase. Take the first iteration of \eqref{eq:coupled}, in which $c_k$ inside the sum is replaced by its uncoupled value $\delta_{kn}e^{-i\theta_n}$. For $m\ne n$ the integrating factor $e^{i\theta_m}$ gives
\begin{equation}
c_m^{(1)}(t)=-e^{-i\theta_m}\int_0^t\frac{vD_{mn}}{L}\,e^{i(\theta_m-\theta_n)}\,dt' .
\end{equation}
The exponential under the integral equals its own time derivative multiplied by $\hbar/[i(E_m-E_n)]$. An integration by parts therefore yields
\begin{equation}\label{eq:first}
c_m^{(1)}=a_{mn}(t)\,e^{-i\theta_n}-a_{mn}(0)\,e^{-i\theta_m}
-e^{-i\theta_m}\int_0^t\dot a_{mn}\,e^{i(\theta_m-\theta_n)}\,dt' ,
\end{equation}
where, by \eqref{eq:basis} and \eqref{eq:D},
\begin{equation}\label{eq:a}
a_{mn}=\frac{i\hbar v\,\langle m|\partial_L|n\rangle}{E_m-E_n}
=i\,(-1)^{m+n}\,\frac{4mn\,MvL}{\pi^2\hbar\,(m^2-n^2)^2}.
\end{equation}
We call $a_{mn}$ the admixed amplitude. It is proportional to $v$ and contains no factor of the duration. I claim that the first two terms of \eqref{eq:first} give $c_m$ to first order in $v$.

\textbf{Student:} So far it is a claim. You have dropped an integral and all the couplings among infinitely many other levels, and $D_{k+1,k}$ grows with $k$. I want a bound on the error.

\textbf{Lecturer:} We can get one by solving \eqref{eq:schr} without iteration. Map the box onto the fixed interval $0\le u\le1$ by writing $\psi=L^{-1/2}\chi(u,t)$. A prime on a function will denote $\partial_u$. Scalar products $\langle g_1|g_2\rangle=\int_0^1g_1^*g_2\,du$ and norms $\|g\|$ now refer to this interval. The basis becomes $s_k=\sqrt2\,\sin(k\pi u)$, and $c_m=\langle s_m|\chi\rangle$.

At fixed $x$ we have $\dot u=-uv/L$, so the chain rule gives $\partial_t\psi=L^{-1/2}[\partial_t\chi-(v/L)(u\chi'+\chi/2)]$. After multiplication by $ML^2/\hbar^2$, the Schr\"odinger equation reads
\begin{equation}\label{eq:scaled}
\frac{iML^2}{\hbar}\,\partial_t\chi=-\frac12\chi''+i\epsilon\left(u\chi'+\frac12\chi\right).
\end{equation}
To remove the last term, put $\chi=e^{i\epsilon u^2/2}\,w$. Then
\begin{equation}
\begin{aligned}
\chi'&=e^{i\epsilon u^2/2}\,(w'+i\epsilon uw),\\
\chi''&=e^{i\epsilon u^2/2}\,(w''+2i\epsilon uw'+i\epsilon w-\epsilon^2u^2w).
\end{aligned}
\end{equation}
On the right of \eqref{eq:scaled} the terms linear in $\epsilon$ cancel, leaving the exponential times $-w''/2-\epsilon^2u^2w/2$. On the left, constant speed implies $(ML^2/\hbar)\,\dot\epsilon=\epsilon^2$, so the derivative of the exponential supplies the same term $-\epsilon^2u^2w/2$. What remains is
\begin{equation}\label{eq:w}
\frac{iML^2}{\hbar}\,\partial_tw=-\frac12w'',\qquad w(0,t)=w(1,t)=0 .
\end{equation}
Each function $s_ke^{-i\theta_k}$ solves this equation. Its evolution operator $U$ is thus the unitary operator defined by $Us_k=e^{-i\theta_k}s_k$.

\textbf{Student:} Then nothing makes transitions at all. Where did they go?

\textbf{Lecturer:} Into the two phase factors that connect $w$ with $\chi$. The initial condition $\chi=s_n$ means $w=e^{-i\epsilon_0u^2/2}s_n$, which is a superposition of many $s_k$. We evolve this with $U$ and multiply by $e^{i\epsilon u^2/2}$. To tighten the bounds, subtract from $u^2/2$ the midpoint of its range and define
\begin{equation}
G=\frac{u^2}{2}-\frac14,\qquad |G|\le\frac14,\qquad \gamma=\frac{\epsilon-\epsilon_0}{4}.
\end{equation}
The solution for $0\le t\le T$, at any speed, is then
\begin{equation}\label{eq:sol}
\chi=e^{i\gamma}\,e^{i\epsilon G}\,U\,e^{-i\epsilon_0G}\,s_n .
\end{equation}
The long duration enters through $U$, and $U$ changes no norm. We can therefore expand the two outer exponentials while leaving $U$ intact. At a fixed time consider
\begin{equation}
f(\lambda)=e^{i\lambda\epsilon G}\,U\,e^{-i\lambda\epsilon_0G}\,s_n,\qquad 0\le\lambda\le1,
\end{equation}
so that $f(0)=e^{-i\theta_n}s_n$ and $f(1)=e^{-i\gamma}\chi$. Each derivative with respect to $\lambda$ inserts either $i\epsilon G$ to the left of $U$ or $-i\epsilon_0G$ to its right, and all other factors are unitary. Writing $f_\lambda$ and $f_{\lambda\lambda}$ for the derivatives, we have
\begin{equation}\label{eq:b}
\|f_\lambda\|\le b,\qquad \|f_{\lambda\lambda}\|\le b^2,\qquad b=\frac{\epsilon+\epsilon_0}{4}.
\end{equation}
Taylor's theorem with the integral form of the remainder gives
\begin{equation}\label{eq:taylor}
\|f(1)-f(0)\|\le b,\qquad \|f(1)-f(0)-f_\lambda(0)\|\le\frac{b^2}{2}.
\end{equation}
The vector $f(0)$ has no component along $s_m$ for $m\ne n$. The first inequality therefore bounds the total probability of having left level $n$:
\begin{equation}\label{eq:leak}
1-|c_n|^2=\sum_{m\ne n}|c_m|^2\le b^2 .
\end{equation}
Let $v\to0$ with $L_0$, $L_1$ and $n$ fixed; this is what we mean by the adiabatic limit. Both $b$ and $\gamma$ tend to zero uniformly over the expansion, so $\|\chi-e^{-i\theta_n}s_n\|\to0$. This is the adiabatic theorem for the box. The state retains its quantum number and acquires the dynamical phase with no addition, in agreement with the vanishing Berry connection.

\textbf{Student:} That bounds the total. You still have to show that the term $f_\lambda(0)$ reproduces your $a_{mn}$, and it contains $u^2$ where the other calculation had a derivative.

\textbf{Lecturer:} Compute $G_{mn}=\langle s_m|G|s_n\rangle$. Use $s_ms_n=\cos((m-n)\pi u)-\cos((m+n)\pi u)$ and the integral $\int_0^1u^2\cos(k\pi u)\,du=2(-1)^k/(k\pi)^2$, which follows for a nonzero integer $k$ from two integrations by parts. For $m\ne n$ the constant in $G$ drops out, and
\begin{equation}\label{eq:G}
G_{mn}=\frac{(-1)^{m+n}}{\pi^2}\left[\frac{1}{(m-n)^2}-\frac{1}{(m+n)^2}\right]
=\frac{(-1)^{m+n}\,4mn}{\pi^2(m^2-n^2)^2}.
\end{equation}
On the diagonal the same integral gives $G_{nn}=-1/12-1/(4n^2\pi^2)$. Comparison of \eqref{eq:G} with \eqref{eq:a} shows that $a_{mn}=i\epsilon G_{mn}$. The component of $f_\lambda(0)$ along $s_m$ is $iG_{mn}(\epsilon e^{-i\theta_n}-\epsilon_0e^{-i\theta_m})$, so the second inequality in \eqref{eq:taylor} gives, for $m\ne n$,
\begin{equation}\label{eq:cm}
e^{-i\gamma}c_m=a_{mn}(t)\,e^{-i\theta_n}-a_{mn}(0)\,e^{-i\theta_m}+r_m,
\qquad |r_m|\le\frac{b^2}{2}.
\end{equation}
The remainder is of second order in $v$. The common phase $\gamma$ is of first order, so its effect on a first-order amplitude is also of second order. That proves the claim.

\textbf{Student:} But there are two terms of the same order. Why does one of them deserve to be called the admixed amplitude?

\textbf{Lecturer:} Because the second depends on how the motion begins. Suppose that we had prepared $\chi=e^{i\epsilon_0u^2/2}s_n$ at $t=0$. By \eqref{eq:w} the later state would be $e^{i\epsilon u^2/2}s_ne^{-i\theta_n}$. Its probability density is that of level $n$ at the current width, and its flow velocity, which is $\hbar/M$ times the gradient of the phase, is $vx/L$. This state stretches uniformly with the box. The same Taylor argument shows that its amplitude in level $m$ is $a_{mn}(t)$, apart from a common phase and an error of at most $\epsilon^2/32$.

Our initial state lacks that flow. The term with $a_{mn}(0)$ cancels the admixture at $t=0$ and afterwards evolves with the phase of level $m$. The two terms interfere, and \eqref{eq:cm} says that $|c_m|$ differs by at most $b^2/2$ from
\begin{equation}\label{eq:A}
A_m=|G_{mn}|\sqrt{\epsilon^2+\epsilon_0^2-2\epsilon\epsilon_0\cos(\theta_m-\theta_n)} .
\end{equation}
Once the wall has stopped, the coupling in \eqref{eq:coupled} is zero, so the populations keep the values they had at $t=T$.

\textbf{Student:} I expected ``slowly'' to mean that the wall is slower than the particle, whose speed is $v_n=\sqrt{2E_n/M}=n\pi\hbar/(ML)$. Would a high level not tolerate a faster wall?

\textbf{Lecturer:} Test that on the neighbouring level. Equation \eqref{eq:a} with $m=n+1$ gives
\begin{equation}
|a_{n+1,n}|=\frac{\epsilon}{\pi^2}\left[1-\frac{1}{(2n+1)^2}\right],
\end{equation}
which lies between $8\epsilon/(9\pi^2)$ and $\epsilon/\pi^2$ for every $n$. The level spacing grows with $n$, but so does the coupling. The admixture is therefore measured by $\epsilon=n\pi v/v_n$ itself. Since $\epsilon$ increases with $L$, a sufficient condition for the whole expansion is $\epsilon_1\ll1$, that is, $v\ll\hbar/(ML_1)$.

\textbf{Student:} Now the energy. That $E_nL^2$ is constant can be read off \eqref{eq:basis}. But the particle has the mean energy $\langle H\rangle$, and a small probability spread over very high levels could carry a large energy. Your bound \eqref{eq:leak} does not exclude that.

\textbf{Lecturer:} It does not, so we must bound the derivative of the wave function as well. For a function $g$ that vanishes at both ends and has a square-integrable derivative, Parseval's theorem gives $\|g'\|^2=\sum_kk^2\pi^2|\langle s_k|g\rangle|^2$. This has two consequences: $U$ preserves $\|g'\|$, and
\begin{equation}\label{eq:H}
\langle H\rangle=\sum_kE_k|c_k|^2=\frac{\hbar^2}{2ML^2}\,\|\chi'\|^2 .
\end{equation}
Write $\eta=Ue^{-i\epsilon_0G}s_n$, so that $\chi=e^{i\gamma}e^{i\epsilon G}\eta$. Since $G'=u$,
\begin{equation}\label{eq:split}
\|\chi'\|^2=\|\eta'+i\epsilon u\eta\|^2
=\|\eta'\|^2+\epsilon^2\|u\eta\|^2+2\epsilon\,\mathrm{Im}\langle u\eta|\eta'\rangle .
\end{equation}
The first term can be evaluated without $U$. Because $s_n$ is real, it equals $\|s_n'-i\epsilon_0us_n\|^2=n^2\pi^2+\epsilon_0^2\|us_n\|^2$. Both $\|us_n\|$ and $\|u\eta\|$ are at most 1, since $0\le u\le1$.

\textbf{Student:} The last term of \eqref{eq:split} looks like a first-order correction.

\textbf{Lecturer:} It vanishes for a real function, and $\eta$ is close to a real function times a constant phase. Put $\eta=e^{-i\theta_n}(s_n+\xi)$, where $\xi=e^{i\theta_n}U(e^{-i\epsilon_0G}-1)s_n$. The inequality $|e^{-i\epsilon_0G}-1|\le\epsilon_0/4$, the product rule and $\|s_n'\|=n\pi$ give
\begin{equation}
\|\xi\|\le\frac{\epsilon_0}{4},\qquad \|\xi'\|\le\epsilon_0\left(1+\frac{n\pi}{4}\right).
\end{equation}
Now $\langle u\eta|\eta'\rangle=\langle us_n|s_n'\rangle+\langle u\xi|s_n'\rangle+\langle u(s_n+\xi)|\xi'\rangle$, and the first of these three terms is real. The Cauchy--Schwarz inequality applied to the other two, with $\|s_n+\xi\|=1$, yields
\begin{equation}
|\mathrm{Im}\langle u\eta|\eta'\rangle|\le n\pi\|\xi\|+\|\xi'\|\le\epsilon_0\left(1+\frac{n\pi}{2}\right).
\end{equation}
Thus $\|\chi'\|^2$ differs from $n^2\pi^2$ by at most $\epsilon_0^2+\epsilon^2+(2+n\pi)\epsilon\epsilon_0$. Dividing \eqref{eq:H} by $E_n(L)$, we obtain
\begin{equation}\label{eq:B}
\left|\frac{\langle H\rangle}{E_n(L)}-1\right|\le B,
\qquad B=\frac{(\epsilon+\epsilon_0)^2+n\pi\epsilon\epsilon_0}{n^2\pi^2}.
\end{equation}
This bound is of second order in $v$. In the adiabatic limit the mean energy therefore obeys
\begin{equation}\label{eq:invariant}
\langle H\rangle L^2\to E_nL^2=\frac{n^2\pi^2\hbar^2}{2M}=\text{constant}.
\end{equation}

\textbf{Student:} So the particle makes no transition and still loses energy. Where does the energy go, and with which sign do you count it?

\textbf{Lecturer:} The moving wall is the sole agent in our premises that exchanges energy with the particle. We define $W$ as the work done by the particle on the wall, $W=\langle H\rangle_{t=0}-\langle H\rangle_{t=T}$. By \eqref{eq:invariant}, in the adiabatic limit the particle gives up the energy $F_n\,dL$ during a displacement $dL$, with the outward force
\begin{equation}
F_n=-\frac{dE_n}{dL}=\frac{n^2\pi^2\hbar^2}{ML^3}.
\end{equation}
The adiabatic work is consequently
\begin{equation}\label{eq:work}
W_{\mathrm{ad}}=\int_{L_0}^{L_1}\frac{n^2\pi^2\hbar^2}{ML^3}\,dL
=\frac{n^2\pi^2\hbar^2}{2M}\left(\frac{1}{L_0^2}-\frac{1}{L_1^2}\right),
\end{equation}
which is positive for an expansion. The initial energy is $E_n(L_0)$ at any speed, so \eqref{eq:B}, with $B$ taken at $t=T$, also bounds the error of this formula:
\begin{equation}\label{eq:workbound}
|W-W_{\mathrm{ad}}|\le B\,E_n(L_1).
\end{equation}
The bounds \eqref{eq:leak}, \eqref{eq:cm}, \eqref{eq:B} and \eqref{eq:workbound} hold at every speed under our four premises: free motion between the walls, impenetrable walls, constant speed between start and stop, and an initial eigenstate.

\textbf{Student:} A bound can be true and too loose to use. What do these give for rubidium atoms in an expanding optical box trap?

\textbf{Lecturer:} Take a model of the trap in which the atoms do not interact and the sheets of light are impenetrable walls of a rectangular box, with no potential inside. One wall moves. The Schr\"odinger equation then separates, and the motion of each atom along $x$ obeys \eqref{eq:schr}. The atomic mass is given as $M=86.91$~amu. We assume the widths $L_0=5\,\mu\mathrm{m}$ and $L_1=10\,\mu\mathrm{m}$, the speed $v=10\,\mu\mathrm{m/s}$, and the initial level $n=1$. All the numbers that follow belong to this model.

The expansion lasts $T=0.50$~s, and the dimensionless speed rises from $\epsilon_0=0.0684$ to $\epsilon_1=0.137$. By \eqref{eq:a}, the admixed amplitude of the second level has the magnitude $|a_{21}|=8\epsilon/(9\pi^2)$, which grows from $0.00616$ to $0.0123$. The relative phase at the stop is $\theta_2-\theta_1=108.2$~rad by \eqref{eq:theta}. Equation \eqref{eq:A} then gives $A_2=0.0126$, with the error bound $b^2/2=0.0013$. Evaluating \eqref{eq:sol} with the matrix of $G$ restricted to the lowest 12 levels gives $|c_2|=0.0126$, inside that interval. The bound \eqref{eq:leak} on the probability of ending in any excited level is $0.26$ percent.

With $h=2\pi\hbar$, the ground-state energy $E_1/h$ falls from $23.0$~Hz to $5.74$~Hz, by a factor of 4 as the width doubles. By \eqref{eq:work}, each atom does the adiabatic work $W_{\mathrm{ad}}/h=17.2$~Hz on the wall. At the assumed speed, the bound \eqref{eq:workbound} on the difference between the work done and this value is $0.24$ percent of $W_{\mathrm{ad}}$.